# Why does an f-shell cfp split into three factors, and where does the square root in the reciprocity relation come from?

I am treating Pr³⁺ and Nd³⁺ as pure $f^2$ and $f^3$ configurations and need the coefficients of fractional parentage (cfp) that connect them. Racah's factorisation lemma is supposed to write each cfp as a product of three "isoscalar factors". Why can the projection quantum numbers be split off, why is the remainder unitary, and why does exchanging parent and daughter bring in a ratio of dimensions? I would like two different proofs, with the premises of each.

---

## Answer

### Conventions and statement

Let $G$ be a compact group and $H$ a closed subgroup. Representations are unitary and finite-dimensional, and bases are orthonormal. An irreducible representation (irrep) $A$ of $G$ has the basis $|A\alpha am\rangle$, where $a$ is an irrep of $H$, $\alpha$ numbers its copies and $m$ is the row. Every copy of an irrep is given the same matrices. The index $r$ numbers the copies of $C$ in $A\otimes B$, and $s$ those of $c$ in $a\otimes b$.

**The lemma** states that

$$\langle A\alpha am,B\beta bn|rC\gamma cp\rangle=\sum_s\langle am,bn|scp\rangle\,X^c_{\alpha a\beta bs,\;rC\gamma}.\tag{1}$$

The isoscalar factors $X$ are independent of $m,n,p$, and for fixed $A,B,c$ they form a unitary matrix.

For the $f$ shell, write $[L]=2L+1$, use Condon–Shortley phases and couple the parent first. $SO(7)$ consists of the unitary transformations of determinant one of the seven orbitals $|\mu\rangle$ that preserve

$$\Omega=\sum_\mu(-1)^{3-\mu}\,|{-\mu}\rangle|\mu\rangle .$$

Its subgroup $G_2$ is generated by the orbital tensors of ranks 1 and 5, and rank 1 generates $SO(3)$. Irreps of $SO(7)$ are called $W$, those of $G_2$ are called $U$, and $f$ is the seven-dimensional irrep of either. The label $\tau$ separates repeated $L$ within $U$.

By a standard theorem, $U$ occurs in $U'\otimes f$ at most as often as the difference of their highest weights occurs as a weight of $f$. The seven weights of $f$ are distinct, so $U'\otimes f$ is multiplicity-free. The same holds for $W'\otimes f$.

For $G_2\supset SO(3)$ put $X=(U\tau L|U'\tau'L'+f)$ and $X'=(U'\tau'L'|U\tau L+f)$. **Reciprocity** states that

$$X^*=\varepsilon\,(-1)^{L-L'}\sqrt{\frac{[L']\dim U}{[L]\dim U'}}\;X',\tag{2}$$

where the phase $\varepsilon$ is fixed by $U$ and $U'$. For real factors the star drops out and $\varepsilon=\pm1$.

To prepare its proof, abbreviate $i=\tau LM$ and $i'=\tau'L'M'$, and define

$$V_{i'\mu,i}=\langle U'i',f\mu|Ui\rangle,\qquad V'_{i\mu,i'}=\langle Ui,f\mu|U'i'\rangle,\qquad \tilde V_{i\mu,i'}=(-1)^{3-\mu}\,V^*_{i'\,-\mu,\,i}.$$

The Clebsch–Gordan coefficients have the symmetry

$$(-1)^{3-\mu}\langle L'M',3\,{-\mu}|LM\rangle=(-1)^{L-L'+3}\sqrt{\frac{[L]}{[L']}}\,\langle LM,3\mu|L'M'\rangle .$$

Inserting (1) and cancelling the common Clebsch–Gordan coefficient therefore gives

$$\tilde V=\kappa V'\quad\Longrightarrow\quad X^*=-\kappa\,(-1)^{L-L'}\sqrt{\frac{[L']}{[L]}}\;X'.\tag{3}$$

Each route must thus establish (1), unitarity, the proportionality $\tilde V=\kappa V'$, and $|\kappa|^2=\dim U/\dim U'$.

### Route 1: Schur's lemma

**Factorisation.** The space $A\otimes B$ has two orthonormal bases. One is the $G$-coupled basis $|rC\gamma cp\rangle$. The other is coupled under $H$:

$$|\alpha a\beta b\,scp\rangle=\sum_{m,n}|A\alpha am\rangle|B\beta bn\rangle\,\langle am,bn|scp\rangle .$$

In both, $h\in H$ acts on the last index through the matrix $D^c(h)$. Fix all labels except the rows and form the overlap

$$O_{p'p}=\langle\alpha a\beta b\,sc'p'|rC\gamma cp\rangle .$$

Place $h$ between bra and ket, and let it act once to the left and once to the right:

$$D^{c'}(h)\,O=O\,D^c(h).$$

By Schur's lemma, $O$ vanishes for inequivalent $c,c'$ and is a multiple of the unit matrix for $c'=c$. Calling that multiple $X^c$, we have

$$|rC\gamma cp\rangle=\sum_{\alpha a\beta bs}|\alpha a\beta b\,scp\rangle\,X^c_{\alpha a\beta bs,\;rC\gamma}.$$

The scalar product with $|A\alpha am\rangle|B\beta bn\rangle$ is (1).

**Unitarity.** The full overlap matrix connects two orthonormal bases, so it is unitary. It has just been shown to equal $\bigoplus_c X^c\otimes 1_{\dim c}$. Each block $X^c$ is therefore square and unitary.

**Reciprocity.** The matrix $V$ is an isometry from $U$ into $U'\otimes f$ that commutes with $G_2$. The matrix $\tilde V$ describes the map

$$\tilde V|\psi\rangle=(V^\dagger\otimes1)\,(|\psi\rangle\otimes\Omega)$$

from $U'$ into $U\otimes f$. Attaching the invariant $\Omega$ commutes with $G_2$, and so does $V^\dagger$; hence so does $\tilde V$. Since $U\otimes f$ contains a single copy of $U'$, Schur's lemma gives $\tilde V=\kappa V'$.

The entries of $\tilde V$ have the same moduli as those of $V$, rearranged. As $V$ and $V'$ are isometries,

$$|\kappa|^2\dim U'=\operatorname{Tr}\tilde V^\dagger\tilde V=\operatorname{Tr}V^\dagger V=\dim U .$$

With (3) this is (2), where $\varepsilon=-\kappa/|\kappa|$.

### Route 2: ladder operators and recursion

**Factorisation for $H=SO(3)$.** Choose multiplets $j_1$ in $A$, $j_2$ in $B$ and $L$ in $C$, and call the left side of (1) $t_M(m_1,m_2)$. The operator $L_z$ makes it vanish unless $m_1+m_2=M$. Put $\lambda_j(m)=\sqrt{(j-m)(j+m+1)}$.

The top state $M=L$ is annihilated by $L_+$. For $m_1+m_2=L+1$ this says

$$\lambda_{j_1}(m_1-1)\,t_L(m_1-1,m_2)+\lambda_{j_2}(m_2-1)\,t_L(m_1,m_2-1)=0 .$$

This two-term recursion fixes all the $t_L$ from one of them. For $L>j_1+j_2$ there are no entries. For $L<|j_1-j_2|$ an end equation has a single term, which forces all entries to zero. Otherwise the Clebsch–Gordan coefficient is a nonzero solution, so

$$t_L(m_1,m_2)=X\,\langle j_1m_1,j_2m_2|LL\rangle$$

with a constant $X$. Applying $L_-$ gives

$$\lambda_L(M-1)\,t_{M-1}(m_1,m_2)=\lambda_{j_1}(m_1)\,t_M(m_1+1,m_2)+\lambda_{j_2}(m_2)\,t_M(m_1,m_2+1).$$

No label of $G$ appears in the coefficients, and the Clebsch–Gordan coefficients obey the same equation. By induction the same $X$ serves for every $M$, which is (1) without a sum over $s$.

**Factorisation for compact connected $H$.** The generators of $H$ leave each block $(\alpha a,\beta b)$ invariant. The component in that block of the top state of $(rC\gamma c)$ therefore has the highest weight of $c$ and is annihilated by every raising operator.

By the highest-weight theorem, the solutions of these linear equations are spanned by the top states of the copies $s$ of $c$ in $a\otimes b$. Define $X^c$ as the expansion coefficients. Row $p$ is reached from the top state by a polynomial in lowering operators, the same polynomial in every copy. Applying it to the expansion gives (1).

**Unitarity.** Insert (1) into the orthonormality relation of the $G$-coupled states with equal $c,p$. The sum over $m,n$ is done by the orthonormality of the $H$ coefficients, leaving $X^{c\dagger}X^c=1$. Next insert (1) into the completeness relation of the $G$-coupled states, and contract both sides with $H$ coefficients of given $c,p$. This leaves $X^cX^{c\dagger}=1$.

**Reciprocity.** For each Hermitian generator $Q$ of $G_2$, the coupling coefficients obey

$$\sum_{k'}Q^{U'}_{i'k'}V_{k'\mu,i}+\sum_\nu Q^f_{\mu\nu}V_{i'\nu,i}=\sum_kV_{i'\mu,k}\,Q^U_{ki}.\tag{4}$$

The matrices $Q^f$ are linear combinations of

$$(-1)^{3-\mu}\begin{pmatrix}3&K&3\\-\mu&q&\nu\end{pmatrix},\qquad K=1,5 .$$

For odd $K$, exchanging the outer columns changes the sign of the $3j$ symbol, so $Q^f_{-\nu,-\mu}=-(-1)^{\mu-\nu}Q^f_{\mu\nu}$.

Take the complex conjugate of (4), reverse the signs of $\mu$ and $\nu$, and multiply by $(-1)^{3-\mu}$. The $Q^f$ term changes sign and moves to the other side:

$$\sum_kQ^U_{ik}\tilde V_{k\mu,i'}+\sum_\nu Q^f_{\mu\nu}\tilde V_{i\nu,i'}=\sum_{k'}\tilde V_{i\mu,k'}\,Q^{U'}_{k'i'}.$$

This is (4) with $U$ and $U'$ exchanged, the system that $V'$ solves. A solution is fixed by the image of the top state of $U'$, and the multiplicity bound leaves one direction for that image. Hence $\tilde V=\kappa V'$.

Now (3) gives $[L]\,|X|^2=|\kappa|^2[L']\,|X'|^2$. Sum this over $\tau L$ and $\tau'L'$. Unitarity gives $\sum_{\tau'L'}|X|^2=1$ and $\sum_{\tau L}|X'|^2=1$, so

$$\sum_{\tau L}[L]=|\kappa|^2\sum_{\tau'L'}[L'] .$$

The two sums count the states of $U$ and $U'$, and (2) follows.

### The three factors of a cfp

The antisymmetric states of $f^N$ form the irrep $[1^N]$ of $U(14)$. Their expansion in states of $f^{N-1}$ times one electron is thus a $U(14)$ coupling coefficient. The cfp is what remains when the spin and orbital Clebsch–Gordan coefficients are removed.

Apply (1) successively to $U(14)\supset SU(2)\times SO(7)$, to $SO(7)\supset G_2$ and to $G_2\supset SO(3)$. In the standard classification of the $f$ shell, seniority $v$ and spin $S$ fix $W$, and no $U$ repeats within a $W$. Every subgroup product is multiplicity-free, so no sum over $s$ arises:

$$\text{cfp}=(f^NvS|f^{N-1}v'S'+f)\;(WU|W'U'+f)\;(U\tau L|U'\tau'L'+f).\tag{5}$$

The squared moduli of each factor sum to one over its own parent labels: $v'S'$, $U'$ and $\tau'L'$ respectively. The last factor belongs to $G_2$, so it is the same for every $N$, $S$ and $W$.

### From $f^2$ to $f^3$

The standard branching rules give the labels needed:

| $U$ | $\dim U$ | terms of $f^2$, with $W$ | terms of $f^3$, with $W$ |
|---|---|---|---|
| (10) | 7 | $^3F$ (110) | $^4F$ (111) |
| (11) | 14 | $^3P,{}^3H$ (110) | $^2P$ (210) |
| (20) | 27 | $^1D,{}^1G,{}^1I$ (200) | $^4D,{}^4G,{}^4I$ (111) |

The cfp can be found without $G_2$. On states antisymmetric in electrons 1 and 2, the antisymmetriser is $(1-P_{13}-P_{23})/3$, and the two transpositions have equal matrix elements. Recoupling gives $P_{23}$ the phase $(-1)^{1+S'+L'+S''+L''}$, which is $-1$ because $S'+L'$ and $S''+L''$ are even in $f^2$. The antisymmetriser therefore has the matrix

$$\frac13\left[\delta_{S'S''}\delta_{L'L''}+2\sqrt{[S'][S''][L'][L'']}\begin{Bmatrix}\frac12&\frac12&S'\\ \frac12&S&S''\end{Bmatrix}\begin{Bmatrix}3&3&L'\\3&L&L''\end{Bmatrix}\right]\tag{6}$$

between parents allowed by the triangle rules. For a term that occurs once, this projector has rank one, and its diagonal elements are the squared cfp:

| term | parent $^3P$ | parent $^3F$ | parent $^3H$ |
|---|---|---|---|
| $^4F$ | 0.0714 | 0.6667 | 0.2619 |
| $^4D$ | 0.4286 | 0.2222 | 0.3492 |
| $^4G$ | 0.2619 | 0.2222 | 0.5159 |
| $^4I$ | 0 | 0.2222 | 0.7778 |

**Factorisation.** All parents of a quartet are triplets with $W'=(110)$, so the first factor in (5) has modulus one. For $U'=(10)$, which holds the single term $F$, the last factor also has modulus one. The $^3F$ weight must then be the same for $^4D$, $^4G$ and $^4I$, and the table gives $2/9$ for all three. The remaining $7/9$ is the squared middle factor for $U'=(11)$.

**Reciprocity between (10) and (11).** Since $|((11)L'|(10)F+f)|=1$, equation (2) gives $|((10)F|(11)L'+f)|^2=[L']/14$. The $^3P$ and $^3H$ weights of $^4F$ must be in the ratio $3:11$, as they are in the table.

**Reciprocity between (20) and (11).** Dividing the $^3P$ and $^3H$ weights by $7/9$ gives $x=|((20)L|(11)L'+f)|^2$. Equation (2) then predicts

$$y=|((11)L'|(20)L+f)|^2=\frac{14\,[L]}{27\,[L']}\,x .$$

| $L$ | $x$, $L'=P$ | $x$, $L'=H$ | $y$, $L'=P$ | $y$, $L'=H$ |
|---|---|---|---|---|
| $D$ | 0.5510 | 0.4490 | 0.4762 | 0.1058 |
| $G$ | 0.3367 | 0.6633 | 0.5238 | 0.2814 |
| $I$ | 0 | 1.0000 | 0 | 0.6128 |

Each $y$ column sums to one, as unitarity demands.

The doublet $^2P$ tests the individual entries. Equation (6) gives its parents $^1D$ and $^1G$ the weights 0.2381 and 0.2619. These parents share the first two factors of (5), so dividing by the sum of the weights, $1/2$, isolates the last factor. The results, 0.4762 and 0.5238, equal the values of $y$ predicted from the quartets.

### What each route assumes

**Route 1** uses unitary finite-dimensional representations and Schur's lemma over the complex numbers. It uses no generators, so its proof of (1) also covers finite groups and disconnected $H$. Its reciprocity proof needs the invariant vector $\Omega$ and multiplicity one, and it obtains the dimensions from a trace.

**Route 2** needs $H$ to be a compact connected Lie group, so that its irreps are fixed by the generators. For $SO(3)$ the ladder matrix elements suffice, and the absence of $s$ follows from the recursion. For the higher links of the chain it uses the highest-weight theorem. Its reciprocity proof needs the odd rank of the generators and multiplicity one, and it obtains the dimensions by summing $2L+1$ with the unitarity relations.

**Both** require identical matrices in all copies of an irrep, and both use the Clebsch–Gordan symmetry behind (3). The single product (5) further requires states of one configuration $f^N$ classified by the stated chain. Neither route fixes $\varepsilon$ for $U\ne U'$: the overall phases of $V$ and $V'$ can be chosen separately, and that choice sets it.